\section*{Burstein--Moss shift in Al-doped ZnO: what if the conduction band is not parabolic?}

\subsection*{Question}

I place the direct absorption edge of degenerate $n$-type material with the Burstein--Moss formula,
\begin{equation}
\hbar\omega_{\rm BM}=E_g+\frac{\hbar^2}{2m_r}\,(3\pi^2 n)^{2/3}
=E_g+\left(1+\frac{m_c}{m_v}\right)(E_F-E_c),
\qquad \frac1{m_r}=\frac1{m_c}+\frac1{m_v},
\label{bm}
\end{equation}
where $n$ is the electron density, $m_c$ the electron mass at the band minimum $E_c$, and $m_v>0$ the hole mass. The thermal shape of the edge comes from $\alpha=\alpha_0(1-f_c)$, with $\alpha_0$ the absorption for an empty conduction band and $f_c$ the occupation of the final state.

My case is ZnO with 0.5\,\% of the Zn atoms replaced by Al. I assume 1 free electron per Al atom, and I assume $m_v=$ 0.8 $m_0$, with $m_0$ the free-electron mass. For the rest I use compiled values: $E_g=$ 3.44 eV (Miglio 2020), $m_c=$ 0.24 $m_0$ (Karazhanov 2005), and lattice constants $a=$ 3.25 \AA{} and $c=$ 5.207 \AA{} (arXiv:1206.3780).

Both forms of the formula take the conduction band to be parabolic up to the Fermi level. Where exactly does that enter, what is the first correction without it, and how large is it here? Does it matter whether I start from $n$ or from $E_F$?

\subsection*{Answer}

\textbf{In short.} Parabolicity enters when the Fermi wavevector is converted into an energy. In a two-band model the first correction at given $n$ is
\begin{equation}
\delta(\hbar\omega)=-\frac{\gamma^2\varepsilon_F^2}{E_g},
\qquad \gamma=1-\frac{m_c}{m_0},
\qquad \varepsilon_F=\frac{\hbar^2k_F^2}{2m_c}.
\label{short}
\end{equation}
For your film it lowers the edge by 48.4 meV, against a parabolic shift of 698 meV. It does matter where you start: at given $E_F$ the correction has the opposite sign.

\subsubsection*{Where the assumption enters}

Measure energies from the top of the valence band, so that $E_c=E_g$. Take isotropic bands, vertical transitions, a full valence band, a gap that does not change with doping, and zero temperature for the filling. Write the conduction band as $E_g+\phi(k)$, with $\phi(0)=0$ and $\phi$ rising with $k$.

The electrons then fill a sphere in $k$ space. With two spin states,
\begin{equation}
n=\frac{2}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2},
\qquad k_F=(3\pi^2n)^{1/3}.
\label{kf}
\end{equation}
No mass appears here. Whatever the form of $\phi(k)$, the density fixes the same $k_F$.

Pauli blocking removes the transitions with $k<k_F$. If the upper valence band is $-\hbar^2k^2/2m_v$, the transition energy rises with $k$, and absorption starts at
\begin{equation}
\hbar\omega_{\rm th}=E_g+\phi(k_F)+\frac{\hbar^2k_F^2}{2m_v}
=E_g+\phi_F+\frac{m_c}{m_v}\,\varepsilon_F,
\label{th}
\end{equation}
with $\phi_F=\phi(k_F)=E_F-E_c$. Two energies now stand side by side: $\phi_F$ is the true height of the Fermi level above the band minimum, and $\varepsilon_F$ is shorthand for $k_F^2$. The parabolic assumption is the statement $\phi_F=\varepsilon_F$. Put it into \eqref{th} and both forms of \eqref{bm} follow. Drop it and they part.

\subsubsection*{The first correction}

We need $\phi(k)$ beyond order $k^2$. Take one $s$-like conduction state and three $p$-like valence states, without spin--orbit or crystal-field splitting. For a given direction of $\mathbf k$, the $p$ state along $\mathbf k$ couples to the conduction state with strength $Pk$, and the two perpendicular ones do not. The coupled pair has the Hamiltonian
\begin{equation}
H=\begin{pmatrix}E_g+w & Pk\\ Pk & w\end{pmatrix},
\qquad w=\frac{\hbar^2k^2}{2m_0}.
\label{h}
\end{equation}
The two perpendicular states form the upper valence band, to which the model assigns your mass $m_v$. Light polarised perpendicular to $\mathbf k$ connects them to the conduction band.

The upper eigenvalue of $H$ gives
\begin{equation}
\phi=w-\frac{E_g}{2}+\sqrt{\frac{E_g^2}{4}+P^2k^2}.
\label{eig}
\end{equation}
The coupling $P$ is not a free parameter, because the curvature at $k=0$ must reproduce $m_c$. To order $k^2$, \eqref{eig} reads $\phi=w+P^2k^2/E_g$, and this must equal $\varepsilon=\hbar^2k^2/2m_c$. Since $w=(m_c/m_0)\,\varepsilon=(1-\gamma)\varepsilon$, we get
\begin{equation}
P^2k^2=\gamma\,\varepsilon E_g .
\end{equation}
The band is therefore
\begin{equation}
\phi=(1-\gamma)\varepsilon+\frac{E_g}{2}\left[\sqrt{1+\frac{4\gamma\varepsilon}{E_g}}-1\right].
\label{full}
\end{equation}
With $\sqrt{1+u}=1+u/2-u^2/8+u^3/16-\dots$ and $u=4\gamma\varepsilon/E_g$,
\begin{equation}
\phi=\varepsilon-\frac{\gamma^2\varepsilon^2}{E_g}+\frac{2\gamma^3\varepsilon^3}{E_g^2}-\dots
\label{series}
\end{equation}
The second term, inserted in \eqref{th}, is the correction \eqref{short}:
\begin{equation}
\hbar\omega_{\rm th}=E_g+\frac{\hbar^2}{2m_r}(3\pi^2n)^{2/3}
-\frac{\gamma^2}{E_g}\left[\frac{\hbar^2(3\pi^2n)^{2/3}}{2m_c}\right]^2+\dots
\label{result}
\end{equation}

The sign has a simple origin. The characteristic equation of $H$ can be written as
\begin{equation}
\phi-w=\frac{P^2k^2}{E_g+\phi-w}.
\end{equation}
The valence state pushes the conduction state up, but the denominator grows as the two move apart. The push thus grows more slowly than $k^2$, and the band falls below its parabola.

The correction does not contain $m_v$, so your assumed hole mass affects the total shift but not this term. It scales as $n^{4/3}$, while the parabolic shift scales as $n^{2/3}$. Doubling the density multiplies the correction by 2.52.

\subsubsection*{How large it is in your film}

The wurtzite cell has volume $\sqrt3\,a^2c/2$ and holds two Zn atoms. Your Al fraction and the one-electron assumption then give $n=$ 0.210 nm$^{-3}$, hence $k_F=$ 1.84 nm$^{-1}$ and $\varepsilon_F=$ 0.537 eV. The table adds half and twice your Al fraction. Its last column is the full lowering $\varepsilon_F-\phi_F$ from \eqref{full}, without expansion.

\begin{center}
\begin{tabular}{cccccc}
Al fraction & $n$ & $\varepsilon_F$ & parabolic shift & first correction & full lowering\\
(\%) & (nm$^{-3}$) & (eV) & (meV) & (meV, downward) & (meV)\\
\hline
0.25 & 0.105 & 0.338 & 440 & 19.2 & 16.8\\
0.5 & 0.210 & 0.537 & 698 & 48.4 & 39.5\\
1 & 0.420 & 0.852 & 1110 & 122 & 90.3
\end{tabular}
\end{center}

At your composition the first correction is 6.93\,\% of the parabolic shift. In all three rows it overstates the full lowering. The reason is the next term of \eqref{series}, which has the opposite sign and is larger or smaller according to the ratio
\begin{equation}
\frac{2\gamma^3\varepsilon_F^3/E_g^2}{\gamma^2\varepsilon_F^2/E_g}=\frac{2\gamma\varepsilon_F}{E_g}.
\end{equation}
This ratio is 0.237 for your film and 0.376 at twice the Al fraction. Since \eqref{full} is no harder to evaluate than its expansion, use it for the number: it puts your edge at 4.098 eV, where the parabolic formula gives 4.138 eV.

One check remains. The valence state that couples to the conduction band could also supply transitions. Its energy at $k_F$, the lower eigenvalue of $H$, is −0.240 eV, while the upper valence band lies at −0.161 eV. The coupled state is the lower of the two in all three rows, so the threshold belongs to the upper valence band, as \eqref{th} supposes.

\subsubsection*{Starting from $E_F$ instead of $n$}

Suppose you know $\phi_F=E_F-E_c$ and not $n$. Inverting \eqref{series} gives $\varepsilon_F=\phi_F+\gamma^2\phi_F^2/E_g+\dots$, and \eqref{th} becomes
\begin{equation}
\hbar\omega_{\rm th}=E_g+\left(1+\frac{m_c}{m_v}\right)\phi_F
+\frac{m_c}{m_v}\,\frac{\gamma^2\phi_F^2}{E_g}+\dots
\label{ef}
\end{equation}
The correction is now positive. For a given Fermi energy the flatter band reaches a larger $k_F$, and the valence band has dropped further there. With $\phi_F=$ 0.497 eV from \eqref{full}, the added term is 12.5 meV, and without expansion it is 11.8 meV.

So the two forms of \eqref{bm} bracket the threshold of this model: the one with $n$ lies too high, and the one with the true $E_F-E_c$ lies too low. The second error carries the factor $m_c/m_v$ and therefore depends on your assumed hole mass.

\subsubsection*{What happens to the thermal width}

Let the chemical potential stay at its zero-temperature value $E_g+\phi_F$. The factor $1-f_c$ rises from $1/10$ to $9/10$ while the energy of the final state rises by $2k_BT\ln 9$. To first order in $k_BT$, the photon energy meanwhile rises by
\begin{equation}
\Delta(\hbar\omega)=2k_BT\ln 9\left[1+\frac{m_c}{m_v}\,\frac{d\varepsilon}{d\phi}\right],
\qquad
\frac{d\phi}{d\varepsilon}=1-\gamma+\frac{\gamma}{\sqrt{1+4\gamma\varepsilon/E_g}},
\label{width}
\end{equation}
with the derivative taken at $\varepsilon_F$. A parabolic band has $d\varepsilon/d\phi=1$. In the two-band model $d\phi/d\varepsilon<1$, so the edge is wider. At 300 K the width goes from 148 meV to 153 meV for your film.

\subsubsection*{If you fit a mass to the edge}

Suppose you take the threshold \eqref{th}, with $n$, $E_g$ and $m_v$ known, and solve the parabolic formula for the electron mass. You then set $\hbar^2k_F^2/2m_{\rm fit}=\phi_F$, which gives
\begin{equation}
m_{\rm fit}=m_c\,\frac{\varepsilon_F}{\phi_F}
=m_c\left(1+\frac{\gamma^2\varepsilon_F}{E_g}+\dots\right).
\end{equation}
For your film the model returns $m_{\rm fit}=$ 0.259 $m_0$ in place of the band-minimum value 0.24 $m_0$. The fitted mass grows with doping although $m_c$ was held fixed.